# Why Dispersion Binds Layers but Repulsion Resists Their Shear: a numerical check

```python
# Result under test: for two hexagonal lattices with pair energy
#   v(r) = -C6/r^6 + B exp(-kappa r)
# dispersion supplies the binding, while repulsion supplies most of the
# lateral stiffness at the equilibrium spacing. The registry parts are
#   dispersion: -C6 pi G^2 K2(G D) / (4 D^2)
#   repulsion:  2 pi B kappa (1 + q D) exp(-q D) / q^3
# divided by the cell area; q = sqrt(kappa^2 + G^2).
# D: spacing, G: shortest reciprocal vector, a: lattice constant.
# Energies are per cell, in eV; lengths are in angstrom.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, kv

a, C6, B, kappa = 2.5, 20.0, 2000.0, 3.6
area = np.sqrt(3) * a**2 / 2
G = 4 * np.pi / (np.sqrt(3) * a)
q = np.hypot(kappa, G)
cell = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
idx = np.arange(-80, 81)
M, N = np.meshgrid(idx, idx, indexing="ij")
sites = np.column_stack([M.ravel(), N.ravel()]) @ cell
top = np.zeros(2)
hollow = (cell[0] + cell[1]) / 3  # in units of the lattice constant


def disp_pair(r):
    return -C6 / r**6


def rep_pair(r):
    return B * np.exp(-kappa * r)


def direct(pair, D, shift, lat=a):
    """Explicit lattice sum; shift is in units of the lattice constant."""
    p = lat * (sites + shift)
    return pair(np.sqrt(p[:, 0]**2 + p[:, 1]**2 + D**2)).sum()


def disp_ft(g, D):
    if g < 1e-12:
        return -C6 * np.pi / (2 * D**4)
    return -C6 * np.pi * g**2 * kv(2, g * D) / (4 * D**2)


def rep_ft(g, D):
    w = np.hypot(kappa, g)
    return 2 * np.pi * B * kappa * (1 + w * D) * np.exp(-w * D) / w**3


recip = 2 * np.pi * np.linalg.inv(cell).T / a
gvecs = [m * recip[0] + n * recip[1]
         for m in range(-5, 6) for n in range(-5, 6)]


def recip_energy(ft, D, shift):
    return sum(ft(np.linalg.norm(g), D) * np.cos(g @ shift * a)
               for g in gvecs) / area


def recip_stiff(ft, D):
    return -sum(g @ g * ft(np.linalg.norm(g), D)
                * np.cos(g @ hollow * a) for g in gvecs) / (2 * area)


def direct_stiff(pair, D, axis):
    """Fourth-order second difference of the explicit lattice sum."""
    h = 0.05
    e = np.eye(2)[axis] * h / a
    f = [direct(pair, D, hollow + j * e) for j in (-2, -1, 0, 1, 2)]
    return (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12 * h**2)


def relax(scale=1.0, shift=hollow):
    """Minimize over spacing, with C6 multiplied by scale."""
    res = minimize_scalar(
        lambda D: scale * direct(disp_pair, D, shift)
        + direct(rep_pair, D, shift),
        bounds=(2.7, 4.3), method="bounded", options={"xatol": 1e-9})
    return res.x, res.fun


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


D0, E0 = relax()
Ed, Er = (direct(p, D0, hollow) for p in (disp_pair, rep_pair))

# Transforms against numerical Hankel integrals
for pair, ft in ((disp_pair, disp_ft), (rep_pair, rep_ft)):
    for g in (0.0, G):
        num = quad(lambda p: 2 * np.pi * p * j0(g * p)
                   * pair(np.sqrt(p * p + D0 * D0)), 0, 150,
                   limit=2000, epsabs=1e-11, epsrel=1e-9)[0]
        assert close(num, ft(g, D0), 1e-5)

# Reciprocal sums against explicit lattice sums, at a general registry too
for pair, ft in ((disp_pair, disp_ft), (rep_pair, rep_ft)):
    for s in (top, hollow, np.array([0.17, 0.29])):
        assert close(direct(pair, D0, s), recip_energy(ft, D0, s), 1e-6)

# Registry energies: top minus hollow, first shell gives 9 v(G)/area
def registry(pair, D, lat=a):
    return direct(pair, D, top, lat) - direct(pair, D, hollow, lat)


reg_d, reg_r = registry(disp_pair, D0), registry(rep_pair, D0)
assert close(reg_d, 9 * disp_ft(G, D0) / area, 0.01)
assert close(reg_r, 9 * rep_ft(G, D0) / area, 0.01)
E_top = relax(shift=top)[1]
assert E0 < E_top < 0

# Stiffness: isotropy, full reciprocal sum, first-shell estimate
kd, kr = recip_stiff(disp_ft, D0), recip_stiff(rep_ft, D0)
for pair, k in ((disp_pair, kd), (rep_pair, kr)):
    for axis in (0, 1):
        assert close(direct_stiff(pair, D0, axis), k, 1e-3)
k_total = kd + kr
k_first = 1.5 * G**2 * (disp_ft(G, D0) + rep_ft(G, D0)) / area
assert close(k_first, k_total, 0.05)  # second shell is neglected
assert kd < 0 < kr and abs(kd) < 0.5 * kr

# Relaxing the spacing during a small shear leaves the stiffness unchanged
h = 0.05
step = np.array([h / a, 0.0])
k_relaxed = (relax(shift=hollow + step)[1]
             + relax(shift=hollow - step)[1] - 2 * E0) / h**2
assert close(k_relaxed, k_total, 0.01)

# Decay rates of the registry energies with spacing
dh = 1e-3
rate_d, rate_r = (-np.log(registry(p, D0 + dh) / registry(p, D0 - dh))
                  / (2 * dh) for p in (disp_pair, rep_pair))
assert close(rate_d, G * kv(3, G * D0) / kv(2, G * D0), 3e-3)
assert close(rate_r, q**2 * D0 / (1 + q * D0), 3e-3)
assert rate_r > rate_d

# Balance of the registry-averaged forces
shifts = [(i * cell[0] + j * cell[1]) / 4
          for i in range(4) for j in range(4)]


def average(pair, D):
    return np.mean([direct(pair, D, s) for s in shifts])


Dm = minimize_scalar(lambda D: average(disp_pair, D)
                     + average(rep_pair, D), bounds=(2.7, 4.3),
                     method="bounded", options={"xatol": 1e-7}).x
mean_ratio = -average(rep_pair, Dm) / average(disp_pair, Dm)
assert close(mean_ratio, 4*(1 + kappa*Dm) / (kappa*Dm)**2, 1e-4)
assert close(Dm, D0, 0.03)

# Ratio S of registry parts at that balance, for three lattice constants.
# Mean forces scale together with cell area, so Dm is the same for all.
scan = []
for lat in (2.5, 3.5, 5.0):
    x, y = 4 * np.pi / (np.sqrt(3) * lat) * Dm, kappa * Dm
    z = np.hypot(x, y)
    S = x**2 * kv(2, x) * z**3 * np.exp(z - y) / (8 * y * (1 + z))
    S_direct = -registry(disp_pair, Dm, lat) / registry(rep_pair, Dm, lat)
    # higher shells, absent from S, matter more on the coarser lattices
    assert close(S, S_direct, 0.01 if lat < 3 else 0.08)
    scan.append((lat, x, S, S_direct))
assert scan[0][3] < scan[1][3] < scan[2][3]

# Spacing at which dispersion overtakes repulsion in registry energy
Dx = brentq(lambda D: registry(disp_pair, D) + registry(rep_pair, D), 4, 7)
Dx_first = brentq(lambda D: disp_ft(G, D) + rep_ft(G, D), 4, 7)
assert abs(Dx - Dx_first) < 0.01

# Response to C6: repeated minimization against response formulas
up, down = relax(1.01), relax(0.99)
dlog = np.log(1.01 / 0.99)


def scaled_stiff(scale, D):
    return (scale * direct_stiff(disp_pair, D, 0)
            + direct_stiff(rep_pair, D, 0))


resp_E = np.log(up[1] / down[1]) / dlog
resp_k = np.log(scaled_stiff(1.01, up[0])
                / scaled_stiff(0.99, down[0])) / dlog
ed = [recip_energy(disp_ft, D0 + j * dh, hollow) for j in (-1, 0, 1)]
er = [recip_energy(rep_ft, D0 + j * dh, hollow) for j in (-1, 0, 1)]
curv = (ed[0] + er[0] - 2*(ed[1] + er[1]) + ed[2] + er[2]) / dh**2
dD = -(ed[2] - ed[0]) / (2 * dh) / curv
kp, km = (recip_stiff(disp_ft, D) + recip_stiff(rep_ft, D)
          for D in (D0 + dh, D0 - dh))
dlnk_dD = np.log(kp / km) / (2 * dh)
assert close(resp_E, Ed / E0, 2e-3)
assert close(resp_k, kd / k_total + dlnk_dD * dD, 5e-3)
assert close((up[0] - down[0]) / dlog, dD, 5e-3)

hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
print(f"lattice constant a = {a:.2f} angstrom")
print(f"C6 = {C6:.1f} eV angstrom^6")
print(f"B = {B:.0f} eV")
print(f"kappa = {kappa:.2f} 1/angstrom")
print(f"cell area = {area:.4f} angstrom^2")
print(f"G = {G:.4f} 1/angstrom")
print(f"q = {q:.4f} 1/angstrom")
print(f"q - kappa = {q - kappa:.4f} 1/angstrom")
print(f"G + kappa - q = {G + kappa - q:.4f} 1/angstrom")
print(f"equilibrium spacing, hollow = {D0:.4f} angstrom")
print(f"  the same = {D0 / bohr:.4f} bohr")
print(f"G D = {G * D0:.3f}, kappa D = {kappa * D0:.3f}")
print(f"dispersion energy, hollow = {Ed:.5f} eV per cell")
print(f"repulsion energy, hollow = {Er:.5f} eV per cell")
print(f"binding energy, hollow = {-E0:.5f} eV per cell")
print(f"  the same = {-E0 / hartree:.4e} hartree per cell")
print(f"binding energy, top, relaxed = {-E_top:.5f} eV per cell")
print(f"registry/mean, dispersion = {disp_ft(G, D0)/disp_ft(0, D0):.3e}")
print(f"registry/mean, repulsion = {rep_ft(G, D0)/rep_ft(0, D0):.3e}")
print(f"top-hollow, dispersion = {reg_d:.3e} eV per cell")
print(f"top-hollow, repulsion = {reg_r:.3e} eV per cell")
print(f"top-hollow, total = {reg_d + reg_r:.3e} eV per cell")
print(f"stiffness, dispersion = {kd:.3e} eV/angstrom^2 per cell")
print(f"stiffness, repulsion = {kr:.3e} eV/angstrom^2 per cell")
print(f"stiffness, total = {k_total:.3e} eV/angstrom^2 per cell")
print(f"  the same = {k_total*bohr**2/hartree:.3e} hartree/bohr^2")
print(f"stiffness, first shell = {k_first:.3e} eV/angstrom^2 per cell")
print(f"stiffness, D relaxed = {k_relaxed:.3e} eV/angstrom^2 per cell")
print(f"|dispersion/repulsion| in stiffness = {-kd / kr:.3f}")
print(f"registry decay rate, dispersion = {rate_d:.3f} 1/angstrom")
print(f"registry decay rate, repulsion = {rate_r:.3f} 1/angstrom")
print(f"spacing from mean forces = {Dm:.4f} angstrom")
print(f"mean repulsion/attraction there = {mean_ratio:.4f}")
for lat, x, S, S_direct in scan:
    print(f"a = {lat:.1f} angstrom: G D = {x:.2f}, "
          f"S = {S:.3f}, lattice sum {S_direct:.3f}")
print(f"registry crossover spacing = {Dx:.3f} angstrom")
print(f"repulsion top-hollow there = {registry(rep_pair, Dx):.2e} eV")
print(f"d ln(binding)/d ln C6, D relaxed = {resp_E:.3f}")
print(f"d ln(stiffness)/d ln C6, D fixed = {kd / k_total:.3f}")
print(f"d ln(stiffness)/d ln C6, D relaxed = {resp_k:.3f}")
print(f"dD/d ln C6 = {dD:.4f} angstrom")
print(f"d ln(stiffness)/dD = {dlnk_dD:.3f} 1/angstrom")
print("checks complete")
```

It prints:

```
lattice constant a = 2.50 angstrom
C6 = 20.0 eV angstrom^6
B = 2000 eV
kappa = 3.60 1/angstrom
cell area = 5.4127 angstrom^2
G = 2.9021 1/angstrom
q = 4.6241 1/angstrom
q - kappa = 1.0241 1/angstrom
G + kappa - q = 1.8780 1/angstrom
equilibrium spacing, hollow = 3.1944 angstrom
  the same = 6.0365 bohr
G D = 9.270, kappa D = 11.500
dispersion energy, hollow = -0.05541 eV per cell
repulsion energy, hollow = 0.02116 eV per cell
binding energy, hollow = 0.03425 eV per cell
  the same = 1.2585e-03 hartree per cell
binding energy, top, relaxed = 0.03146 eV per cell
registry/mean, dispersion = 2.018e-03
registry/mean, repulsion = 2.260e-02
top-hollow, dispersion = -1.013e-03 eV per cell
top-hollow, repulsion = 4.617e-03 eV per cell
top-hollow, total = 3.604e-03 eV per cell
stiffness, dispersion = -1.402e-03 eV/angstrom^2 per cell
stiffness, repulsion = 6.341e-03 eV/angstrom^2 per cell
stiffness, total = 4.938e-03 eV/angstrom^2 per cell
  the same = 5.082e-05 hartree/bohr^2
stiffness, first shell = 5.057e-03 eV/angstrom^2 per cell
stiffness, D relaxed = 4.930e-03 eV/angstrom^2 per cell
|dispersion/repulsion| in stiffness = 0.221
registry decay rate, dispersion = 3.742 1/angstrom
registry decay rate, repulsion = 4.332 1/angstrom
spacing from mean forces = 3.2369 angstrom
mean repulsion/attraction there = 0.3727
a = 2.5 angstrom: G D = 9.39, S = 0.225, lattice sum 0.225
a = 3.5 angstrom: G D = 6.71, S = 0.374, lattice sum 0.372
a = 5.0 angstrom: G D = 4.70, S = 0.651, lattice sum 0.620
registry crossover spacing = 5.019 angstrom
repulsion top-hollow there = 1.53e-06 eV
d ln(binding)/d ln C6, D relaxed = 1.618
d ln(stiffness)/d ln C6, D fixed = -0.284
d ln(stiffness)/d ln C6, D relaxed = 2.397
dD/d ln C6 = -0.6004 angstrom
d ln(stiffness)/dD = -4.464 1/angstrom
checks complete
```
